# Why a monatomic chain has no three-phonon decay: a numerical check

```python
"""
Monatomic ring, bond energy V(r) = K r^2/2 + g3 r^3/6 + g4 r^4/24.
Units: hbar = K = M = a = 1.  x = k/2 in (0, pi), omega = 2 sin x.
Results under test:
 * no three-phonon process conserves energy and crystal momentum;
   one phonon cannot turn into three either;
 * for continuous k (infinite chain), some pairs of phonons can
   scatter into two different ones, with effective
   coupling Gamma = g4 - g3^2/K (zero for the Toda chain).
Mismatches are given in units of the top frequency omega_m = 2.
"""
import numpy as np

pi = np.pi
rng = np.random.default_rng(7)


def ring_stiffness(n):
    one = np.eye(n)
    return 2 * one - np.roll(one, 1, axis=0) - np.roll(one, -1, axis=0)


# Dispersion from the dynamical matrix
n_ring = 40
eig = np.sort(np.linalg.eigvalsh(ring_stiffness(n_ring)))
law = np.sort((2 * np.sin(pi * np.arange(n_ring) / n_ring))**2)
assert np.allclose(eig, law, atol=1e-11)


# Three phonons: every pair of modes on a ring
def gap_formula(x, y):
    half = np.sin((x + y) / 2)
    normal = 4 * np.sin(x / 2) * np.sin(y / 2) * half
    shifted = 4 * np.cos(x / 2) * np.cos(y / 2) * half
    return np.where(x + y <= pi, normal, shifted)


def gap_direct(x, y):
    return np.sin(x) + np.sin(y) - np.abs(np.sin(x + y))


n_big = 400
grid = pi * np.arange(1, n_big) / n_big
gx, gy = np.meshgrid(grid, grid)
gaps = gap_direct(gx, gy)
assert gaps.min() > 1e-9
assert np.allclose(gaps, gap_formula(gx, gy), atol=1e-13)


# Control: a second-neighbour spring of -0.1 K bends the branch upward
# at small k; a much weaker negative spring does not
def omega_two_springs(x, k2):
    return np.sqrt(4 * np.sin(x)**2 + 4 * k2 * np.sin(2 * x)**2)


k2 = -0.1
control = (omega_two_springs(gx, k2) + omega_two_springs(gy, k2)
           - omega_two_springs(gx + gy, k2)) / 2
assert control.min() < -1e-3 and control.max() > 1e-3

# One phonon into three
n_small = 60
g = pi * np.arange(1, n_small) / n_small
p, q, r = np.meshgrid(g, g, g)
gap_three = np.sin(p) + np.sin(q) + np.sin(r) - np.abs(np.sin(p + q + r))
assert gap_three.min() > 1e-7


# Soft ends of the broadened cubic golden-rule integral
def broadened(x, temp, eta, weighted=False):
    """Reduced decay integral; temp = k_B T/(hbar omega_m)."""
    nodes, weights = np.polynomial.legendre.leggauss(20)
    total = 0.0
    for left, right in ((0.0, x), (x, pi)):
        half = (right - left) / 2
        edges = np.append(half * 0.5**np.arange(40), 0.0)
        for hi, lo in zip(edges[:-1], edges[1:]):
            dist = (hi + lo) / 2 + (hi - lo) / 2 * nodes
            for y in (left + dist, right - dist):
                e1, e2 = np.sin(y), np.abs(np.sin(x - y))
                miss = e1 + e2 - np.sin(x)
                occ = 1.0
                if temp > 0:
                    occ = (1 + 1 / np.expm1(e1 / temp)
                           + 1 / np.expm1(e2 / temp))
                f = np.sin(x) * e1 * e2 * occ
                f = f * eta / pi / (miss**2 + eta**2)
                if weighted:
                    f = f * np.minimum(e1, e2)
                total += (hi - lo) / 2 * np.sum(weights * f)
    return total


x_soft, temp, eta = 0.3 * pi, 0.5, 1e-6
soft_cold = broadened(x_soft, 0.0, eta)
soft_warm = broadened(x_soft, temp, eta)
soft_energy = broadened(x_soft, temp, eta, weighted=True)
assert abs(soft_cold) < 1e-3
assert abs(soft_warm - 2 * temp) < 2e-3
assert abs(soft_energy) < 1e-3


# Two phonons into two: formula against a scan of all final states
def final_pair(x1, x2):
    """Return the control value and the new pair, None if forbidden."""
    s, d = x1 + x2, x1 - x2
    value = abs(np.tan(s / 2)) * np.cos(d / 2)
    if value > 1:
        return value, None
    s_new = s - pi if s > pi else s + pi
    half = np.arccos(value)
    return value, (s_new / 2 + half, s_new / 2 - half)


def channel_sum(x1, x2, x3, x4):
    """Sum of virtual-phonon responses, from energies and momenta."""
    w1, w2, w3, w4 = 2 * np.sin([x1, x2, x3, x4])
    result = 0.0
    for half_k, w in ((x1 + x2, w1 + w2), (x1 - x3, w1 - w3),
                      (x1 - x4, w1 - w4)):
        s2 = 4 * np.sin(half_k)**2
        result += s2 / (w**2 - s2)
    return result


scan = np.linspace(1e-6, pi - 1e-6, 40001)
step = scan[1] - scan[0]
n_allowed = n_forbidden = 0
worst_channel = 0.0
while n_allowed + n_forbidden < 100:
    x1, x2 = rng.uniform(0.1 * pi, 0.9 * pi, 2)
    value, pair = final_pair(x1, x2)
    if abs(x1 - x2) < 0.02 or abs(value - 1) < 0.01:
        continue  # nearly touching roots cannot be resolved by the scan
    miss = (np.sin(x1) + np.sin(x2) - np.sin(scan)
            - np.abs(np.sin(x1 + x2 - scan)))
    where = np.nonzero(miss[:-1] * miss[1:] < 0)[0]
    found = scan[where] + step / 2
    expected = [x1, x2] + (list(pair) if pair else [])
    assert len(found) == len(expected)
    assert np.allclose(found, np.sort(expected), atol=2 * step, rtol=0)
    if pair:
        n_allowed += 1
        error = abs(channel_sum(x1, x2, *pair) + 1)
        worst_channel = max(worst_channel, error)
    else:
        n_forbidden += 1
assert n_allowed > 10 and n_forbidden > 10
assert worst_channel < 1e-6

# Quantum ring of four atoms: diagonalization of the full Hamiltonian
levels, atoms = 8, 4
site = np.arange(atoms)
modes = [np.cos(pi * site / 2) / np.sqrt(2),
         np.sin(pi * site / 2) / np.sqrt(2), np.cos(pi * site) / 2]
stiff = ring_stiffness(atoms)
freq = [np.sqrt(v @ stiff @ v) for v in modes]
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
unit = np.eye(levels)


def on_mode(op, j):
    ops = [unit, unit, unit]
    ops[j] = op
    return np.kron(np.kron(ops[0], ops[1]), ops[2])


coords = [on_mode((lower + lower.T) / np.sqrt(2 * freq[j]), j)
          for j in range(3)]
h0 = sum(freq[j] * on_mode(np.diag(np.arange(levels) + 0.5), j)
         for j in range(3))
cubic = np.zeros_like(h0)
quartic = np.zeros_like(h0)
for n in range(atoms):
    stretch = sum((modes[j][(n + 1) % atoms] - modes[j][n]) * coords[j]
                  for j in range(3))
    square = stretch @ stretch
    cubic += square @ stretch / 6
    quartic += square @ square / 24


def basis_state(i, j, k):
    v = np.zeros(levels**3)
    v[(i * levels + j) * levels + k] = 1
    return v


# Sum and difference of "two phonons at +pi/2" and "two at -pi/2"
state_sum = (basis_state(2, 0, 0) - basis_state(0, 2, 0)) / np.sqrt(2)
state_diff = basis_state(1, 1, 0)
e_pair = state_diff @ h0 @ state_diff


def level_difference(g3, g4):
    energy, vec = np.linalg.eigh(h0 + g3 * cubic + g4 * quartic)
    near = np.abs(energy - e_pair) < 0.1
    out = []
    for state in (state_sum, state_diff):
        weight = (state @ vec[:, near])**2
        out.append(weight @ (energy[near] - e_pair) / weight.sum())
    return out[0] - out[1]


lam = 0.02
cases = (("quartic only", 0.0, lam**2), ("cubic only", lam, 0.0),
         ("Toda", lam, lam**2))
ring_results = []
for name, g3, g4 in cases:
    scaled = level_difference(g3, g4) / lam**2
    predicted = -(g4 - g3**2) / 8 / lam**2
    assert abs(scaled - predicted) < 0.02 / 8
    ring_results.append((name, scaled, predicted))


# Printed record
def centred(x):
    """Wavevector k in units of pi/a, folded into (-1, 1]."""
    k = 2 * x / pi
    return k - 2 if k > 1 else k


print("Units: hbar = K = M = a = 1; omega_m = 2")
print(f"ring for three-phonon search: N = {n_big}")
print(f"smallest 1->2 mismatch = {gaps.min():.3e} omega_m")
print(f"second-neighbour control K2 = {k2:.1f} K")
print(f"control: lowest mismatch = {control.min():.4f} omega_m")
print(f"ring for 1->3 search: N = {n_small}")
print(f"smallest 1->3 mismatch = {gap_three.min():.3e} omega_m")
for label, x, y in (("normal", 0.3 * pi, 0.2 * pi),
                    ("umklapp", 0.4 * pi, 0.3 * pi)):
    print(f"triple {label}: k1, k2, k3 = {centred(x):.3f}, "
          f"{centred(y):.3f}, {centred((x + y) % pi):.3f} pi/a")
    print(f"  w1, w2, w3 = {np.sin(x):.5f}, {np.sin(y):.5f}, "
          f"{abs(np.sin(x + y)):.5f} omega_m")
    print(f"  mismatch = {gap_direct(x, y):.5f} omega_m")
print(f"soft-end test: k = {centred(x_soft):.2f} pi/a, "
      f"kT = {temp:.2f} hbar omega_m")
print(f"  broadening = {eta:.0e} omega_m")
print(f"  integral at T = 0: {soft_cold:.2e} (reduced)")
print(f"  integral at T > 0: {soft_warm:.4f} (reduced)")
print(f"  energy-weighted, T > 0: {soft_energy:.2e} (reduced)")
print(f"2->2 scan: {n_allowed} pairs allowed, {n_forbidden} forbidden")
print(f"largest error of channel sum = -1: {worst_channel:.1e}")
for label, x1, x2 in (("A", 0.10 * pi, 0.15 * pi),
                      ("B", 0.85 * pi, 0.70 * pi)):
    value, pair = final_pair(x1, x2)
    x3, x4 = pair
    ks = [centred(z) for z in (x1, x2, x3, x4)]
    transfer = ks[0] + ks[1] - ks[2] - ks[3]
    e_in, e_out = np.sin(x1) + np.sin(x2), np.sin(x3) + np.sin(x4)
    assert abs(e_in - e_out) < 1e-12
    assert abs(transfer / 2 - round(transfer / 2)) < 1e-12
    kind = "normal" if abs(transfer) < 1e-9 else "umklapp"
    print(f"collision {label} ({kind}): cos(D'/2) = {value:.5f}")
    print(f"  k1, k2 = {ks[0]:.4f}, {ks[1]:.4f} pi/a")
    print(f"  k3, k4 = {ks[2]:.4f}, {ks[3]:.4f} pi/a")
    print(f"  w1, w2 = {np.sin(x1):.5f}, {np.sin(x2):.5f} omega_m")
    print(f"  w3, w4 = {np.sin(x3):.5f}, {np.sin(x4):.5f} omega_m")
    print(f"  energy in, out = {e_in:.5f}, {e_out:.5f} hbar omega_m")
    print(f"  channel sum = {channel_sum(x1, x2, x3, x4):.6f} (1/K)")
print(f"four-atom ring: lambda = {lam:.2f}, g3 = lambda or 0,")
print("  g4 = lambda^2 or 0; level difference / lambda^2:")
for name, scaled, predicted in ring_results:
    print(f"  {name}: {scaled:.5f}, formula {predicted + 0.0:.5f}")
print("no test failed")
```

Printed output:

```
Units: hbar = K = M = a = 1; omega_m = 2
ring for three-phonon search: N = 400
smallest 1->2 mismatch = 4.845e-07 omega_m
second-neighbour control K2 = -0.1 K
control: lowest mismatch = -0.0122 omega_m
ring for 1->3 search: N = 60
smallest 1->3 mismatch = 5.734e-04 omega_m
triple normal: k1, k2, k3 = 0.600, 0.400, 1.000 pi/a
  w1, w2, w3 = 0.80902, 0.58779, 1.00000 omega_m
  mismatch = 0.39680 omega_m
triple umklapp: k1, k2, k3 = 0.800, 0.600, -0.600 pi/a
  w1, w2, w3 = 0.95106, 0.80902, 0.80902 omega_m
  mismatch = 0.95106 omega_m
soft-end test: k = 0.60 pi/a, kT = 0.50 hbar omega_m
  broadening = 1e-06 omega_m
  integral at T = 0: 3.44e-05 (reduced)
  integral at T > 0: 1.0000 (reduced)
  energy-weighted, T > 0: 1.90e-05 (reduced)
2->2 scan: 14 pairs allowed, 86 forbidden
largest error of channel sum = -1: 1.4e-14
collision A (normal): cos(D'/2) = 0.41294
  k1, k2 = 0.2000, 0.3000 pi/a
  k3, k4 = -0.0210, 0.5210 pi/a
  w1, w2 = 0.30902, 0.45399 omega_m
  w3, w4 = 0.03297, 0.73004 omega_m
  energy in, out = 0.76301, 0.76301 hbar omega_m
  channel sum = -1.000000 (1/K)
collision B (umklapp): cos(D'/2) = 0.83048
  k1, k2 = -0.3000, -0.6000 pi/a
  k3, k4 = 0.9261, 0.1739 pi/a
  w1, w2 = 0.45399, 0.80902 omega_m
  w3, w4 = 0.99328, 0.26973 omega_m
  energy in, out = 1.26301, 1.26301 hbar omega_m
  channel sum = -1.000000 (1/K)
four-atom ring: lambda = 0.02, g3 = lambda or 0,
  g4 = lambda^2 or 0; level difference / lambda^2:
  quartic only: -0.12497, formula -0.12500
  cubic only: 0.12502, formula 0.12500
  Toda: -0.00004, formula 0.00000
no test failed
```
